# Heavy–light hole mixing and optical anisotropy in (001) quantum wells: test program

```python
# RESULT UNDER TEST
# In a (001) zinc-blende quantum well at zero in-plane wave vector, the E1-HH1
# line has no linear polarisation rho if the sequence of atomic planes is a
# palindrome (symmetry S4), although heavy and light holes are mixed.
# Unlike interface bonds remove S4 and allow rho to be nonzero.
#   rho = (I[110] - I[1-10]) / (I[110] + I[1-10])
# Envelope form: rho = 2x/(1+x^2), x = sum_n M_n O_n/(sqrt3 O_h (E_h-E_n)),
#   M_n = sum_i W_i F_h(z_i) F_n(z_i); W_i: interface strength (eV nm),
#   F: envelopes, O: overlaps with the electron envelope, E: electron energies.
# Tight binding: sp3 orbitals with spin-orbit coupling, energies in eV.
# "C" is the virtual (In,Ga) cation. All parameters are rough, round values.
import numpy as np
from scipy.linalg import eigh
from scipy.constants import hbar, m_e, e, k as k_B, physical_constants

V_SS, V_XX, V_XY, V_SP, V_PS = -6.0, 2.0, 4.8, 4.0, 5.5
A_INP, A_GAAS = 0.587, 0.565                 # lattice constants, nm
HB = hbar**2 / (2 * m_e) / e * 1e18          # hbar^2/2m0, eV nm^2


def partner(edge, level, hop):
    """Level of the second atom that puts the bulk band edge at 'edge'."""
    return edge - hop**2 / (edge - level)


# name: (is_anion, s level, p(J=3/2) level, spin-orbit lambda)
ATOM = {
    "As": (True, -8.5, 1.0, 0.14),
    "C": (False, partner(0.75, -8.5, V_SS), partner(0.0, 1.0, V_XX), 0.09),
    "In": (False, -3.0, 4.15, 0.13),
    "P": (True, partner(1.0, -3.0, V_SS), partner(-0.35, 4.15, V_XX), 0.02),
    "Ga": (False, partner(1.42, -8.5, V_SS), partner(0.0, 1.0, V_XX), 0.06),
    "Al": (False, partner(2.5, -8.5, V_SS), partner(-0.5, 1.0, V_XX), 0.01),
}
ATOM["AsP"] = (True,) + tuple(
    0.5 * (ATOM["As"][q] + ATOM["P"][q]) for q in (1, 2, 3))

UP = np.array([[1, 1, 1], [-1, -1, 1]])      # anion -> cation above
DOWN = np.array([[1, -1, -1], [-1, 1, -1]])  # anion -> cation below


def bond(s):
    t = np.zeros((4, 4), complex)
    t[0, 0] = V_SS
    t[0, 1:] = s * V_SP
    t[1:, 0] = -s * V_PS
    t[1:, 1:] = np.outer(s, s) * V_XY
    for q in (1, 2, 3):
        t[q, q] = V_XX
    return t / 4


# Spin blocks: A = (s dn, x up, y up, z dn), B = (s up, x dn, y dn, z up)
SO_A = np.zeros((4, 4), complex)
SO_A[1, 2], SO_A[1, 3], SO_A[2, 3] = -1j, 1, -1j
SO_B = np.zeros((4, 4), complex)
SO_B[1, 2], SO_B[1, 3], SO_B[2, 3] = 1j, -1, -1j
SO_A = SO_A + SO_A.conj().T
SO_B = SO_B + SO_B.conj().T


def build(seq, types=None, sites=None, theta=0.0, pot=None):
    """Periodic stack of planes: H without spin-orbit, H_A, H_B, v_x, v_y."""
    types, sites = types or {}, sites or {}
    n = len(seq)
    h = np.zeros((4 * n, 4 * n), complex)
    v = [np.zeros_like(h), np.zeros_like(h)]
    for i in range(n):
        j = (i + 1) % n
        up = ATOM[seq[i]][0]
        a, c = (i, j) if up else (j, i)
        assert ATOM[seq[a]][0] and not ATOM[seq[c]][0]
        f = types.get((seq[c], seq[a]), 1.0) * sites.get(i, 1.0)
        phase = np.exp(1j * theta * (1 if up else -1)) if j == 0 else 1.0
        ra, rc = slice(4 * a, 4 * a + 4), slice(4 * c, 4 * c + 4)
        for s in (UP if up else DOWN):
            t = f * phase * bond(s)
            h[ra, rc] += t
            h[rc, ra] += t.conj().T
            for d in (0, 1):
                w = 1j * s[d] * t
                v[d][ra, rc] += w
                v[d][rc, ra] += w.conj().T
    ha, hb = np.zeros_like(h), np.zeros_like(h)
    for i, name in enumerate(seq):
        _, es, ep, lam = ATOM[name]
        r = slice(4 * i, 4 * i + 4)
        u = 0.0 if pot is None else pot[i]
        h[r, r] += np.diag([es + u] + [ep - lam + u] * 3)
        ha[r, r], hb[r, r] = lam * SO_A, lam * SO_B
    return h, h + ha, h + hb, v[0], v[1]


def intensities(vx, vy, electron, hole):
    p = [electron.conj() @ ((vx + s * vy) @ hole) / np.sqrt(2) for s in (1, -1)]
    return np.abs(np.array(p))**2


def solve(seq, **kw):
    h0, ha, hb, vx, vy = build(seq, **kw)
    n_an = sum(ATOM[q][0] for q in seq)
    ea, ua = eigh(ha)
    eb, ub = eigh(hb)
    nv = 4 * n_an
    i1, i2 = intensities(vx, vy, ub[:, nv], ua[:, nv - 1])
    xx, xy = h0[1::4, 1::4], h0[1::4, 2::4]
    top = [np.linalg.eigvalsh(xx + s * xy)[n_an - 1] for s in (1, -1)]
    return dict(ea=ea, ua=ua, eb=eb, ub=ub, nv=nv, vx=vx, vy=vy,
                rho=(i1 - i2) / (i1 + i2), split=top[0] - top[1])


def light_index(r):
    """First state below HH1 with clear p_z (light-hole) content."""
    for q in range(r["nv"] - 2, r["nv"] - 12, -1):
        if np.sum(np.abs(r["ua"][3::4, q])**2) > 0.25:
            return q
    raise AssertionError("no light-hole subband found")


# --- bulk edges and masses --------------------------------------------------
def bulk(cation, anion, theta=0.0):
    return np.linalg.eigvalsh(build([cation, anion], theta=theta)[1])


edges = {}
for pair, ev, ec in ((("C", "As"), 0, 0.75), (("In", "P"), -0.35, 1.0),
                     (("Ga", "As"), 0, 1.42), (("Al", "As"), -0.5, 2.5)):
    b = bulk(*pair)
    assert abs(b[3] - ev) < 1e-9 and abs(b[4] - ec) < 1e-9
    edges[pair] = b
th = 0.02
b0, b1 = edges[("C", "As")], bulk("C", "As", th)
kin = HB * (th / (A_INP / 2))**2
m_h, m_l, m_c = (kin / (b0[3] - b1[3]), kin / (b0[2] - b1[2]),
                 kin / (b1[4] - b0[4]))
assert m_h > m_l > 0 and m_c > 0
print("InGaAs-like gap %.3f eV, split-off energy %.3f eV"
      % (b0[4] - b0[3], b0[3] - b0[1]))
bp = edges[("In", "P")]
print("InP-like gap %.3f eV, valence offset %.3f eV, conduction offset %.3f eV"
      % (bp[4] - bp[3], b0[3] - bp[3], bp[4] - b0[4]))
bg, ba = edges[("Ga", "As")], edges[("Al", "As")]
print("GaAs-like gap %.3f eV, AlAs-like direct gap %.3f eV, valence offset %.3f eV"
      % (bg[4] - bg[3], ba[4] - ba[3], bg[3] - ba[3]))
print("InGaAs-like masses (m0): heavy %.3f, light %.4f, electron %.4f"
      % (m_h, m_l, m_c))
print("chain hoppings: strong %.2f eV, weak %.2f eV"
      % ((V_XX + V_XY) / 2, (V_XX - V_XY) / 2))

# --- symmetric common-anion well --------------------------------------------
N, NB = 10, 40
print("well %d monolayers = %.2f nm (InP lattice), barrier %d monolayers = %.2f nm"
      % (N, N * A_INP / 2, NB, NB * A_INP / 2))
gaas = ["Ga", "As"] * N + ["Al", "As"] * NB
M = len(gaas)
g = solve(gaas)
assert np.allclose(g["ea"], g["eb"], atol=1e-9)       # Kramers pairs
assert abs(g["rho"]) < 1e-8 and abs(g["split"]) < 1e-9
hole, elec = g["ua"][:, g["nv"] - 1], g["ub"][:, g["nv"]]
f_plus = (hole[1::4] - 1j * hole[2::4]) / np.sqrt(2)
f_minus = (hole[1::4] + 1j * hole[2::4]) / np.sqrt(2)
anion = np.array([ATOM[q][0] for q in gaas])
mirror = (2 * (N - 1) - np.arange(M)) % M
prod = f_plus.conj() * f_minus
hidden = np.sum(np.abs(f_minus[anion])**2) / np.sum(np.abs(f_plus[anion])**2)
assert np.max(np.abs(prod + prod[mirror])) < 1e-9      # odd admixture
assert hidden > 1e-8 and np.max(np.abs(prod[anion])) > 1e-6
print("GaAs/AlAs: |rho| = %.1e %%, hidden odd admixture on anions %.4f %%"
      % (100 * abs(g["rho"]), 100 * hidden))

# --- each interface alone: equal and opposite slopes ------------------------
right, left = 2 * N - 1, M - 2
eta = 1e-3
slope, dsplit = {}, {}
for name, site in (("left", left), ("right", right)):
    p = solve(gaas, sites={site: 1 + eta})
    q = solve(gaas, sites={site: 1 - eta})
    slope[name] = (p["rho"] - q["rho"]) / (2 * eta)
    dsplit[name] = (p["split"] - q["split"]) / (2 * eta)
assert abs(slope["right"]) > 1e-3
assert abs(slope["left"] + slope["right"]) < 1e-5 * abs(slope["right"])
assert slope["right"] * dsplit["right"] > 0
both = solve(gaas, sites={left: 1.06, right: 1.06})
assert abs(both["rho"]) < 1e-8
for name in ("left", "right"):
    print("GaAs/AlAs, %s interface bond +1%%: rho changes by %+.4f %%, "
          "X'-Y' splitting by %+.4f meV"
          % (name, slope[name], 10 * dsplit[name]))

# sum over states for the right-interface slope
base = build(gaas)
pert = build(gaas, sites={right: 2.0})
_, da, db, dvx, dvy = [x - y for x, y in zip(pert, base)]
nv = g["nv"]
ca = g["ua"].conj().T @ (da @ hole)
gap_a = g["ea"][nv - 1] - g["ea"]
ca = np.divide(ca, gap_a, out=np.zeros_like(ca), where=np.arange(4 * M) != nv - 1)
cb = g["ub"].conj().T @ (db @ elec)
gap_b = g["eb"][nv] - g["eb"]
cb = np.divide(cb, gap_b, out=np.zeros_like(cb), where=np.arange(4 * M) != nv)
d_elec = g["ub"] @ cb
terms, rest, norm = np.zeros(4 * M), 0.0, 0.0
for s in (1, -1):
    v = (g["vx"] + s * g["vy"]) / np.sqrt(2)
    dv = (dvx + s * dvy) / np.sqrt(2)
    amp = elec.conj() @ v @ hole
    norm += abs(amp)**2
    terms += s * 2 * np.real(np.conj(amp) * ((elec.conj() @ v @ g["ua"]) * ca))
    rest += s * 2 * np.real(np.conj(amp) * (elec.conj() @ dv @ hole
                                            + d_elec.conj() @ v @ hole))
terms, rest = terms / norm, rest / norm
total = terms.sum() + rest
assert abs(total - slope["right"]) < 2e-3 * abs(slope["right"])
z_part = np.sum(np.abs(g["ua"][3::4, :])**2, axis=0)
near = (z_part > 0.25) & (g["ea"] < g["ea"][nv - 1]) & \
       (g["ea"] > g["ea"][nv - 1] - 0.3)
share = terms[near].sum() / total
assert share > 0.5
print("share of that slope from light-hole subbands within 0.3 eV: %.1f %%"
      % (100 * share))

# --- wells without a common atom --------------------------------------------
nca = ["C", "As"] * N + ["In", "P"] * NB
scen = {
    "bulk-like interface hopping": {},
    "C-P +6%, In-As -6%": {("C", "P"): 1.06, ("In", "As"): 0.94},
    "In-As -6% only": {("In", "As"): 0.94},
}
res = {}
for name, types in scen.items():
    r = solve(nca, types=types)
    res[name] = r
    rev = solve(nca[::-1], types=types)
    assert abs(r["rho"] + rev["rho"]) < 1e-8           # reversed growth order
    assert abs(r["rho"]) > 1e-5                        # far above the zeros
    print("InGaAs/InP, %s: rho = %+.3f %%, X'-Y' splitting %+.3f meV"
          % (name, 100 * r["rho"], 1000 * r["split"]))
main_types = scen["In-As -6% only"]
main = res["In-As -6% only"]
assert main["rho"] * main["split"] > 0
li = light_index(main)
hl = main["ea"][main["nv"] - 1] - main["ea"][li]
print("last case: HH1 at %.1f meV, HH1-LH1 distance %.1f meV, E1-HH1 energy %.4f eV"
      % (1000 * main["ea"][main["nv"] - 1], 1000 * hl,
         main["eb"][main["nv"]] - main["ea"][main["nv"] - 1]))

like_inas = ["As"] + ["C", "As"] * (N - 1) + ["In", "P"] * NB + ["In"]
like_cp = ["C", "As"] * (N - 1) + ["C"] + ["P", "In"] * NB + ["P"]
common_cation = ["In", "As"] * N + ["In", "P"] * NB
for name, seq, types in (
        ("two In-As interfaces", like_inas, main_types),
        ("two C-P interfaces", like_cp, {("C", "P"): 1.06}),
        ("common cation, InAs/InP", common_cation, {})):
    r = solve(seq, types=types)
    assert abs(r["rho"]) < 1e-8 and abs(r["split"]) < 1e-9
    print("%s: |rho| = %.1e %%" % (name, 100 * abs(r["rho"])))
for n in (8, 12):
    r = solve(["C", "As"] * n + ["In", "P"] * NB, types=main_types)
    print("In-As -6%% only, well of %d monolayers: rho = %+.3f %%"
          % (n, 100 * r["rho"]))
thick = solve(["C", "As"] * N + ["In", "P"] * (NB + 15), types=main_types)
shift = thick["rho"] - main["rho"]
assert abs(shift) < 0.05 * abs(main["rho"])
print("shift of rho when barrier grows to %d monolayers: %+.5f %%"
      % (NB + 15, 100 * shift))

# --- sizes of neglected effects ---------------------------------------------
mixed = nca.copy()
mixed[-1] = "AsP"
mt = dict(main_types)
mt[("In", "AsP")] = 0.5 * (1 + main_types[("In", "As")])
half = solve(mixed, types=mt)
full = nca.copy()
full[-1] = "As"
assert abs(solve(full, types=main_types)["rho"]) < 1e-8
print("half of one interface P plane replaced by As: rho = %+.3f %% (all: zero)"
      % (100 * half["rho"]))
kt = k_B * 300 / e
sums = np.zeros(2)
for q in range(main["nv"] - 8, main["nv"]):
    weight = np.exp((main["ea"][q] - main["ea"][main["nv"] - 1]) / kt)
    sums += weight * intensities(main["vx"], main["vy"],
                                 main["ub"][:, main["nv"]], main["ua"][:, q])
print("300 K (kT = %.2f meV), zone-centre Boltzmann sum: rho = %+.3f %%"
      % (1000 * kt, 100 * (sums[0] - sums[1]) / sums.sum()))
ry = physical_constants["Rydberg constant times hc in eV"][0]
eps_r = 13.5
print("upper estimate of exciton binding (permittivity %.1f): %.1f meV"
      % (eps_r, 4000 * ry * m_c / eps_r**2))
field = 0.05                                  # MV/cm; 1 MV/cm = 0.1 V/nm
dist = (np.arange(M) - (N - 1) + M // 2) % M - M // 2
ramp = 0.1 * field * A_GAAS / 4 * np.clip(dist, -N, N)
ramp[dist == -M // 2] = 0.0
fp, fm = solve(gaas, pot=ramp), solve(gaas, pot=-ramp)
assert abs(fp["rho"] + fm["rho"]) < 1e-8 and abs(fp["rho"]) > 1e-7
print("GaAs/AlAs in a field of %.2f MV/cm: rho = %+.4f %%, reversed %+.4f %%"
      % (field, 100 * fp["rho"], 100 * fm["rho"]))

# --- projection of an X'-Y' splitting on J = 3/2 ----------------------------
r2, r6 = np.sqrt(2), np.sqrt(6)
# components: x up, y up, z up, x dn, y dn, z dn
states = np.array([
    [-1 / r2, -1j / r2, 0, 0, 0, 0],
    [0, 0, 2 / r6, -1 / r6, -1j / r6, 0],
    [1 / r6, -1j / r6, 0, 0, 0, 2 / r6],
    [0, 0, 0, 1 / r2, -1j / r2, 0]]).T
orb = np.zeros((3, 3))
orb[0, 1] = orb[1, 0] = 0.5                  # unit splitting of X' and Y'
proj = states.conj().T @ np.kron(np.eye(2), orb) @ states
jp = np.diag([np.sqrt(3), 2, np.sqrt(3)], 1).astype(complex)
jx, jy = (jp + jp.T) / 2, (jp - jp.T) / 2j
jxy = (jx @ jy + jy @ jx) / 2
assert np.allclose(proj, -jxy / 3)
assert abs(abs(proj[0, 2]) - 1 / (2 * np.sqrt(3))) < 1e-12
print("coupling of 3/2 to -1/2 per unit X'-Y' splitting: %.4f" % abs(proj[0, 2]))

# --- envelope formula against a two-component diagonalisation ---------------
dz, half_n = 0.04, 200
z = dz * np.arange(-half_n, half_n + 1)
edge = int(round(N * A_INP / 4 / dz))
ends = [half_n - edge, half_n + edge]
outside = (np.abs(z) > dz * (edge + 0.5)).astype(float)
outside[ends] = 0.5


def one_band(mass, depth):
    t = HB / mass / dz**2
    return (np.diag(2 * t + depth * outside)
            - t * np.eye(len(z), k=1) - t * np.eye(len(z), k=-1))


h_h, h_l = -one_band(m_h, 0.35), -one_band(m_l, 0.35)
f_e = eigh(one_band(m_c, 0.25))[1][:, 0]
e_hh, u_hh = eigh(h_h)
e_lh, u_lh = eigh(h_l)
f_h, e_top = u_hh[:, -1], e_hh[-1]


def envelope(w_left, w_right):
    w = np.zeros(len(z))
    w[ends[0]], w[ends[1]] = w_left / dz, w_right / dz
    unit = proj[0, 2] / abs(proj[0, 2])
    c = np.diag(w) * unit
    big = np.block([[h_h.astype(complex), c], [c.conj().T, h_l]])
    n = len(big)
    vec = eigh(big, subset_by_index=[n - 1, n - 1])[1][:, 0]
    a_h, a_l = f_e @ vec[:len(z)], f_e @ vec[len(z):]
    bloch = a_h * states[:2, 0] + a_l * states[:2, 2]
    i1, i2 = (abs((bloch[0] + s * bloch[1]) / r2)**2 for s in (1, -1))
    m_n = (f_h * w) @ u_lh
    parts = m_n * (f_e @ u_lh) / (e_top - e_lh) / (np.sqrt(3) * (f_e @ f_h))
    x = parts.sum()
    return ((i1 - i2) / (i1 + i2), 2 * x / (1 + x * x), parts[-1], x,
            m_n[-1], np.sum(np.abs(vec[len(z):])**2))


W0 = 0.02
opp = envelope(W0, -W0)
assert abs(opp[0]) < 1e-8 and opp[5] > 1e-7
uneq = envelope(W0, -W0 / 2)
assert abs(uneq[0] - uneq[1]) < 0.02 * abs(uneq[0])
print("envelope model: width %.2f nm, HH1 %.1f meV, LH1 %.1f meV below the edge"
      % (2 * edge * dz, -1000 * e_top, -1000 * e_lh[-1]))
print("W = %+.3f, %+.3f eV nm: |rho| = %.1e %%, light-hole weight in HH1 %.4f %%"
      % (W0, -W0, 100 * abs(opp[0]), 100 * opp[5]))
print("W = %+.3f, %+.3f eV nm: rho = %+.4f %% (diagonalised), %+.4f %% (formula)"
      % (W0, -W0 / 2, 100 * uneq[0], 100 * uneq[1]))
print("  HH1-LH1 element %.4f meV; LH1 term alone gives %.1f %% of x"
      % (1000 * abs(uneq[4]), 100 * uneq[2] / uneq[3]))
print("no test failed")
```

Printed output:

```
InGaAs-like gap 0.750 eV, split-off energy 0.391 eV
InP-like gap 1.350 eV, valence offset 0.350 eV, conduction offset 0.250 eV
GaAs-like gap 1.420 eV, AlAs-like direct gap 3.000 eV, valence offset 0.500 eV
InGaAs-like masses (m0): heavy 0.443, light 0.0747, electron 0.0634
chain hoppings: strong 3.40 eV, weak -1.40 eV
well 10 monolayers = 2.93 nm (InP lattice), barrier 40 monolayers = 11.74 nm
GaAs/AlAs: |rho| = 8.5e-13 %, hidden odd admixture on anions 1.8844 %
GaAs/AlAs, left interface bond +1%: rho changes by +0.4480 %, X'-Y' splitting by +0.4364 meV
GaAs/AlAs, right interface bond +1%: rho changes by -0.4480 %, X'-Y' splitting by -0.4364 meV
share of that slope from light-hole subbands within 0.3 eV: 81.3 %
InGaAs/InP, bulk-like interface hopping: rho = +0.808 %, X'-Y' splitting +1.342 meV
InGaAs/InP, C-P +6%, In-As -6%: rho = +9.746 %, X'-Y' splitting +11.894 meV
InGaAs/InP, In-As -6% only: rho = +11.517 %, X'-Y' splitting +15.022 meV
last case: HH1 at -46.9 meV, HH1-LH1 distance 71.6 meV, E1-HH1 energy 0.9157 eV
two In-As interfaces: |rho| = 6.3e-13 %
two C-P interfaces: |rho| = 1.4e-12 %
common cation, InAs/InP: |rho| = 4.3e-13 %
In-As -6% only, well of 8 monolayers: rho = +15.158 %
In-As -6% only, well of 12 monolayers: rho = +9.098 %
shift of rho when barrier grows to 55 monolayers: -0.00332 %
half of one interface P plane replaced by As: rho = +8.217 % (all: zero)
300 K (kT = 25.85 meV), zone-centre Boltzmann sum: rho = +10.604 %
upper estimate of exciton binding (permittivity 13.5): 18.9 meV
GaAs/AlAs in a field of 0.05 MV/cm: rho = -2.5766 %, reversed +2.5766 %
coupling of 3/2 to -1/2 per unit X'-Y' splitting: 0.2887
envelope model: width 2.96 nm, HH1 53.7 meV, LH1 159.9 meV below the edge
W = +0.020, -0.020 eV nm: |rho| = 4.2e-12 %, light-hole weight in HH1 0.0142 %
W = +0.020, -0.010 eV nm: rho = +1.2985 % (diagonalised), +1.2905 % (formula)
  HH1-LH1 element 1.0547 meV; LH1 term alone gives 99.9 % of x
no test failed
```
